# Momentum-transfer cross section from phase-shift differences, with mobility and thermopower: verification in Python

```python
# Result under test: for elastic scattering by a central potential,
#   sigma_tr = integral (1-cos theta)|f|^2 dOmega
#            = (4 pi/k^2) sum_l (l+1) sin^2(delta_l - delta_{l+1}).
# k: wave number, delta_l: phase shifts, f: scattering amplitude.
# Potential: 2mV/hbar^2 = U(r) = -g exp(-r/screen)/r, with g = 2/(effective
# Bohr radius); g > 0 attracts. Lengths are in nm and energies in eV
# unless a name or comment says SI.
# Example: degenerate n-type GaAs film, rough typical parameters.
import numpy as np
from numpy.polynomial.legendre import leggauss, legval
from scipy import constants as sc
from scipy.integrate import trapezoid, solve_ivp, quad, dblquad
from scipy.interpolate import CubicSpline
from scipy.optimize import brentq
from scipy.special import spherical_jn, spherical_yn, loggamma, expit

LMAX = 30


def phase_shifts(k, g, screen, lmax=LMAX, h=0.001, keep=False):
    """Numerov integration in x = ln r of u = sqrt(r) y, then matching."""
    k = np.atleast_1d(np.asarray(k, float))[:, None]
    g = np.atleast_1d(np.asarray(g, float))[:, None]
    l = np.arange(lmax + 1)
    r = np.exp(np.arange(np.log(1e-3), np.log(20 * screen), h))
    r_sq, pot = r**2, r * np.exp(-r / screen)
    cent, k_sq = (l + 0.5)**2, k**2

    def q(i):
        return cent - r_sq[i] * k_sq - g * pot[i]

    def start(i):
        return (r[i] / r[0])**(l + 0.5) * (1 - g * r[i] / (2 * (l + 1)))

    n = len(r)
    i_match = n - 1 - int(round(0.03 / h))
    y_prev, y = start(0) + 0 * k, start(1) + 0 * k
    waves = np.empty((n,) + y.shape) if keep else None
    if keep:
        waves[0], waves[1] = y_prev, y
    q_now = q(1)
    w = (1 - h * h * q_now / 12) * y
    step = w - (1 - h * h * q(0) / 12) * y_prev
    y_match = None
    for i in range(1, n - 1):
        step = step + h * h * q_now * y
        w = w + step
        q_now = q(i + 1)
        y = w / (1 - h * h * q_now / 12)
        if i + 1 == i_match:
            y_match = y
        if keep:
            waves[i + 1] = y
    r1, r2 = r[i_match], r[-1]
    u1, u2 = np.sqrt(r1) * y_match, np.sqrt(r2) * y
    j1, j2 = spherical_jn(l, k * r1), spherical_jn(l, k * r2)
    n1, n2 = spherical_yn(l, k * r1), spherical_yn(l, k * r2)
    ratio = (u1 / r1) / (u2 / r2)
    delta = np.arctan((j1 - ratio * j2) / (n1 - ratio * n2))
    if not keep:
        return delta
    f1 = k * r1 * (j1 * np.cos(delta) - n1 * np.sin(delta))
    f2 = k * r2 * (j2 * np.cos(delta) - n2 * np.sin(delta))
    amp = (u1 * f1 + u2 * f2) / (f1**2 + f2**2)
    return delta, r, np.sqrt(r)[:, None] * waves[:, 0, :] / amp[0]


def transport_terms(k, delta):
    """Terms of the derived sum; the phase after the last one is zero."""
    delta = np.atleast_2d(delta)
    nxt = np.hstack([delta[:, 1:], np.zeros((len(delta), 1))])
    l = np.arange(delta.shape[1])
    pref = 4 * np.pi / np.atleast_1d(k)[:, None]**2
    return pref * (l + 1) * np.sin(delta - nxt)**2


def sigma_transport(k, delta):
    return transport_terms(k, delta).sum(axis=1)


def intensity(c, k, delta):
    l = np.arange(len(delta))
    coef = (2 * l + 1) * np.exp(1j * delta) * np.sin(delta) / k
    return np.abs(legval(c, coef))**2


# ---- inputs (rough typical values for GaAs) ----
mass_ratio, eps_r, eps_inf = 0.067, 12.9, 10.9
density_cm3, temperature, thickness = 2e18, 77.0, 1000.0
gap, e_lo, deform, c_long = 1.5, 0.036, 8.0, 1.4e11
e, hbar, eps0 = sc.e, sc.hbar, sc.epsilon_0
m = mass_ratio * sc.m_e
kb_ev = sc.k / e
kt = kb_ev * temperature
density = density_cm3 * 1e-21                       # nm^-3
c2 = hbar**2 / (2 * m) / e * 1e18                   # eV nm^2
bohr = 4 * np.pi * eps0 * eps_r * hbar**2 / (m * e**2) * 1e9
g0 = 2 / bohr
kf = (3 * np.pi**2 * density)**(1 / 3)
ef = c2 * kf**2


def electron_density(energy):
    return (energy / c2)**1.5 / (3 * np.pi**2)


# Thomas-Fermi length from its definition, against the closed form
dos = (electron_density(ef * 1.0001) - electron_density(ef * 0.9999)) / (2e-4 * ef)
screen = 1 / np.sqrt(e / (eps0 * eps_r) * 1e9 * dos)
assert abs(screen**-2 / (4 * kf / (np.pi * bohr)) - 1) < 1e-6

# ---- the theorem on arbitrary phases, by angular quadrature ----
rng = np.random.default_rng(4)
nodes, weights = leggauss(60)
for _ in range(5):
    trial = rng.uniform(-1.5, 1.5, 13)
    direct = 2 * np.pi * np.sum(weights * (1 - nodes) * intensity(nodes, 0.8, trial))
    assert abs(direct / sigma_transport(0.8, trial)[0] - 1) < 1e-11

# ---- phase shifts and waves at the Fermi level ----
delta_all, r, u = phase_shifts(kf, g0, screen, keep=True)
delta = delta_all[0]
terms = transport_terms(kf, delta)[0]
s_tr = terms.sum()
l = np.arange(LMAX + 1)
s_tot = 4 * np.pi / kf**2 * np.sum((2 * l + 1) * np.sin(delta)**2)
diff = intensity(nodes, kf, delta)
s_quad = 2 * np.pi * np.sum(weights * (1 - nodes) * diff)
assert abs(s_quad / s_tr - 1) < 1e-10
assert abs(2 * np.pi * np.sum(weights * diff) / s_tot - 1) < 1e-10

# absolute s-wave phase from the variable-phase equation
sol = solve_ivp(lambda x, d: g0 * np.exp(-x / screen) / (kf * x) * np.sin(kf * x + d)**2,
                (1e-8, 20 * screen), [0.0], rtol=1e-9, atol=1e-11)
assert abs(sol.y[0, -1] - delta[0]) < 1e-5

# source integral for sin(delta_l), and force integral for phase differences
u_pot = -g0 * np.exp(-r / screen) / r
u_slope = g0 * np.exp(-r / screen) * (1 / r**2 + 1 / (screen * r))
force_sines = []
for j in range(8):
    source = -trapezoid(kf * r * spherical_jn(j, kf * r) * u_pot * u[:, j] * r, np.log(r)) / kf
    assert abs(source - np.sin(delta[j])) < 1e-5
    force = trapezoid(u[:, j] * u[:, j + 1] * u_slope * r, np.log(r)) / kf**2
    assert abs(force - np.sin(delta[j] - delta[j + 1])) < 1e-5
    force_sines.append(force)

# collision integral acting on cos(theta) for a tilted incoming direction
tilt, n_az = 0.6, 100
az = 2 * np.pi * np.arange(n_az) / n_az
cz = nodes[:, None]
cos_gamma = np.cos(tilt) * cz + np.sin(tilt) * np.sqrt(1 - cz**2) * np.cos(az)
loss = np.sum(weights[:, None] * 2 * np.pi / n_az * intensity(cos_gamma, kf, delta)
              * (np.cos(tilt) - cz))
assert abs(loss / (np.cos(tilt) * s_tr) - 1) < 1e-9

# ---- weak-coupling limit: Born formula and first-order Friedel sum ----
b = 4 * kf**2 * screen**2
s_born = 2 * np.pi / (bohr**2 * kf**4) * (np.log(1 + b) - b / (1 + b))
born_quad = quad(lambda c: 2 * np.pi * (1 - c) * g0**2
                 / (2 * kf**2 * (1 - c) + screen**-2)**2, -1, 1)[0]
assert abs(born_quad / s_born - 1) < 1e-8
weak = 0.02
dw = phase_shifts([kf, kf], [weak * g0, -weak * g0], screen)
weak_ratio = sigma_transport([kf, kf], dw).mean() / (weak**2 * s_born)
assert abs(weak_ratio - 1) < 1e-3
friedel_weak = 2 / np.pi * ((2 * l + 1) * dw).sum(axis=1)
assert abs((friedel_weak[0] - friedel_weak[1]) / (2 * weak) - 1) < 2e-3

# bare Coulomb phases: partial sums grow logarithmically
eta, lc = 0.7, np.arange(10001)
coul = np.imag(loggamma(lc + 1 + 1j * eta))
part = np.cumsum((lc[:-1] + 1) * np.sin(coul[:-1] - coul[1:])**2)
assert abs((part[9999] - part[999]) / (eta**2 * np.log(10)) - 1) < 1e-3

# ---- convergence with step and with largest angular momentum ----
coarse = sigma_transport(kf, phase_shifts(kf, g0, screen, h=0.002))[0]
short = sigma_transport(kf, delta[:21])[0]
shift_h, shift_l = abs(coarse / s_tr - 1), abs(short / s_tr - 1)
assert shift_h < 1e-4 and shift_l < 1e-4


# ---- mobility and thermopower at the Fermi level ----
def mobility(k, sigma):                             # cm^2/Vs
    return e / (hbar * k * 1e9 * density * 1e27 * sigma * 1e-18) * 1e4


def fermi_transport(length, alpha=0.0, sign=1):
    """alpha: nonparabolicity in E(1+alpha E) = hbar^2 k^2/2m."""
    e_f = ef if alpha == 0 else (np.sqrt(1 + 4 * alpha * ef) - 1) / (2 * alpha)
    en = e_f * np.array([0.99, 1.0, 1.01])
    k = np.sqrt(en * (1 + alpha * en) / c2)
    d = phase_shifts(k, sign * g0 * (1 + 2 * alpha * en), length)
    s = sigma_transport(k, d)
    log_cond = np.log(k**2 / s)
    slope = (log_cond[2] - log_cond[0]) / (en[2] - en[0])
    return s[1], mobility(k[1], s[1]), -np.pi**2 / 3 * kb_ev * kt * slope * 1e6


_, mob, seebeck = fermi_transport(screen)
s_rep, mob_rep, seebeck_rep = fermi_transport(screen, sign=-1)
mob_born = mobility(kf, s_born)
velocity = hbar * kf * 1e9 / m
rate = density * 1e27 * velocity * s_tr * 1e-18     # 1/s
path = velocity / rate * 1e9
assert abs(e / (m * rate) * 1e4 / mob - 1) < 1e-6

# ---- finite temperature: Boltzmann integrals ----
e_tab = np.geomspace(0.004, 0.25, 36)
k_tab = np.sqrt(e_tab / c2)
d_tab = phase_shifts(k_tab, g0, screen)
assert d_tab[:, 0].min() > 0
spline = CubicSpline(np.log(e_tab), np.log(sigma_transport(k_tab, d_tab)))
log_slope = 1 - spline(np.log(ef), 1)
mott_spline = -np.pi**2 / 3 * kb_ev * kt / ef * log_slope * 1e6
assert abs(mott_spline / seebeck - 1) < 2e-3
grid = np.linspace(0, 0.3, 60001)


def boltzmann(temp):
    t = kb_ev * temp
    mu = brentq(lambda x: trapezoid(np.sqrt(grid) * expit((x - grid) / t), grid)
                - 2 / 3 * ef**1.5, 0.5 * ef, 1.2 * ef)
    occ = expit((mu - grid) / t)
    window = occ * (1 - occ) / t
    use = (grid >= e_tab[0]) & (grid <= e_tab[-1])
    en, win = grid[use], window[use]
    sig = np.exp(spline(np.log(en)))
    cond = en / sig * win
    tau = 1 / (density * 1e27 * np.sqrt(2 * en * e / m) * sig * 1e-18)
    mob_t = e / m * 1e4 * trapezoid(en**1.5 * tau * win, en) / trapezoid(grid**1.5 * window, grid)
    s_t = -kb_ev * 1e6 * trapezoid((en - mu) / t * cond, en) / trapezoid(cond, en)
    kappa_ratio = trapezoid(np.sqrt(grid) * window, grid) / np.sqrt(ef)
    return mu, mob_t, s_t, kappa_ratio


_, mob_cold, s_cold, _ = boltzmann(10.0)
assert abs(s_cold / (seebeck * 10 / temperature) - 1) < 1e-2
assert abs(mob_cold / mob - 1) < 1e-2
mu_t, mob_t, seebeck_t, kappa_ratio = boltzmann(temperature)


# ---- screening length that satisfies the Friedel sum rule ----
def friedel(length):
    d = phase_shifts(kf, g0, length)[0]
    return 2 / np.pi * np.sum((2 * l + 1) * d)


friedel_tf = 2 / np.pi * np.sum((2 * l + 1) * delta)
screen_f = brentq(lambda x: friedel(x) - 1, 0.5 * screen, 1.4 * screen, xtol=1e-4)
_, mob_f, seebeck_f = fermi_transport(screen_f)

# ---- nonparabolic band ----
alpha = (1 - mass_ratio)**2 / gap
ef_np = (np.sqrt(1 + 4 * alpha * ef) - 1) / (2 * alpha)
heavier = 1 + 2 * alpha * ef_np
_, mob_np, seebeck_np = fermi_transport(screen / np.sqrt(heavier), alpha)

# ---- phonon rates by the golden rule (SI), unscreened ----
k_si, omega = kf * 1e9, e_lo * e / hbar
n_lo = 1 / np.expm1(e_lo / kt)
inv_eps = 1 / eps_inf - 1 / eps_r
rate_lo = 0.0
for sign, occupation in ((1, n_lo), (-1, n_lo + 1)):
    k_out = np.sqrt((ef + sign * e_lo) / c2) * 1e9
    ratio_k = k_out / k_si
    angular = quad(lambda c: 1 / (1 + ratio_k**2 - 2 * ratio_k * c), -1, 1)[0] / k_si**2
    golden = (2 * np.pi / hbar * e**2 * hbar * omega / (2 * eps0) * inv_eps
              * m * k_out / (8 * np.pi**3 * hbar**2) * 2 * np.pi * angular)
    closed = (e**2 * omega * m / (4 * np.pi * eps0 * hbar**2 * k_si) * inv_eps
              * np.log((k_si + k_out) / abs(k_si - k_out)))
    assert abs(golden / closed - 1) < 1e-8
    pauli = expit(sign * e_lo / kt) / 0.5
    rate_lo += occupation * pauli * golden
dos_spin_si = dos / 2 * 1e27 / e
rate_ac = 2 * np.pi / hbar * (deform * e)**2 * sc.k * temperature / c_long * dos_spin_si
closed_ac = (deform * e)**2 * sc.k * temperature * m * k_si / (np.pi * hbar**3 * c_long)
assert abs(rate_ac / closed_ac - 1) < 1e-6

# ---- diffuse film surfaces: average of the missing current ----
surface = dblquad(lambda z, c: 1.5 * (1 - c * c) * np.exp(-z * thickness / (path * c)),
                  1e-9, 1, 0, 1, epsabs=1e-8, epsrel=1e-7)[0]
assert abs(surface / (3 * path / (8 * thickness)) - 1) < 0.02

print(f"effective mass / electron mass: {mass_ratio}")
print(f"static, high-frequency permittivity: {eps_r}, {eps_inf}")
print(f"electron and donor density: {density_cm3:.1e} cm^-3")
print(f"temperature: {temperature:.0f} K; thickness: {thickness:.0f} nm")
print(f"gap: {gap} eV; optical phonon: {e_lo} eV")
print(f"deformation potential: {deform} eV; elastic constant: {c_long:.1e} Pa")
print(f"effective Bohr radius: {bohr:.3f} nm")
print(f"Fermi wave number: {kf:.4f} nm^-1")
print(f"Fermi energy: {ef:.5f} eV; kT: {kt:.5f} eV")
print(f"Thomas-Fermi screening length: {screen:.3f} nm")
print("l, delta_l (rad), term of sigma_tr (nm^2), force-integral sine:")
for j in range(6):
    print(f"  {j}  {delta[j]:.5f}  {terms[j]:.5f}  {force_sines[j]:.5f}")
print(f"sigma_tr from phase differences: {s_tr:.5f} nm^2")
print(f"sigma_tr from angular quadrature: {s_quad:.5f} nm^2")
print(f"total cross section: {s_tot:.4f} nm^2")
print(f"Born sigma_tr: {s_born:.4f} nm^2")
print(f"repulsive-centre sigma_tr: {s_rep:.4f} nm^2")
print(f"weak coupling (factor {weak}), sum/Born: {weak_ratio:.6f}")
print(f"relative shift, doubled step: {shift_h:.1e}")
print(f"relative shift, largest l 20 instead of {LMAX}: {shift_l:.1e}")
print(f"Fermi velocity: {velocity:.4e} m/s")
print(f"impurity scattering rate: {rate:.4e} s^-1")
print(f"relaxation time: {1e12 / rate:.4f} ps; mean free path: {path:.1f} nm")
print(f"mobility: {mob:.0f} cm^2/Vs")
print(f"Born mobility: {mob_born:.0f} cm^2/Vs")
print(f"repulsive-centre mobility: {mob_rep:.0f} cm^2/Vs")
print(f"d ln(k^2/sigma_tr)/d ln E at Fermi energy: {log_slope:.4f}")
print(f"thermopower, degenerate formula: {seebeck:.2f} uV/K")
print(f"thermopower, repulsive centres: {seebeck_rep:.2f} uV/K")
print(f"chemical potential at temperature of use: {mu_t:.5f} eV")
print(f"full Boltzmann mobility: {mob_t:.0f} cm^2/Vs")
print(f"full Boltzmann thermopower: {seebeck_t:.2f} uV/K")
print(f"thermal factor on inverse square screening length: {kappa_ratio:.4f}")
print(f"Friedel sum with Thomas-Fermi length: {friedel_tf:.4f}")
print(f"Friedel-adjusted screening length: {screen_f:.3f} nm")
print(f"  mobility: {mob_f:.0f} cm^2/Vs; thermopower: {seebeck_f:.2f} uV/K")
print(f"nonparabolicity: {alpha:.3f} eV^-1; mass factor: {heavier:.4f}")
print(f"  mobility: {mob_np:.0f} cm^2/Vs; thermopower: {seebeck_np:.2f} uV/K")
print(f"optical phonon occupation: {n_lo:.5f}")
print(f"optical phonon rate / impurity rate: {rate_lo / rate:.4f}")
print(f"acoustic phonon rate / impurity rate: {rate_ac / rate:.4f}")
print(f"conductivity loss at diffuse surfaces: {100 * surface:.2f} %")
print(f"Fermi wave number times mean free path: {kf * path:.1f}")
print(f"donors per screening sphere: {4 / 3 * np.pi * screen**3 * density:.3f}")
print(f"field giving kT per mean free path: {kt / (path * 1e-7):.0f} V/cm")
print("checks complete")
```

Output:

```
effective mass / electron mass: 0.067
static, high-frequency permittivity: 12.9, 10.9
electron and donor density: 2.0e+18 cm^-3
temperature: 77 K; thickness: 1000 nm
gap: 1.5 eV; optical phonon: 0.036 eV
deformation potential: 8.0 eV; elastic constant: 1.4e+11 Pa
effective Bohr radius: 10.189 nm
Fermi wave number: 0.3898 nm^-1
Fermi energy: 0.08639 eV; kT: 0.00664 eV
Thomas-Fermi screening length: 4.531 nm
l, delta_l (rad), term of sigma_tr (nm^2), force-integral sine:
  0  0.35062  3.83054  0.21520
  1  0.13373  0.87865  0.07288
  2  0.06078  0.23997  0.03110
  3  0.02968  0.07069  0.01462
  4  0.01506  0.02164  0.00723
  5  0.00783  0.00677  0.00369
sigma_tr from phase differences: 5.05142 nm^2
sigma_tr from angular quadrature: 5.05142 nm^2
total cross section: 16.4572 nm^2
Born sigma_tr: 4.3927 nm^2
repulsive-centre sigma_tr: 3.6695 nm^2
weak coupling (factor 0.02), sum/Born: 0.999998
relative shift, doubled step: 5.8e-08
relative shift, largest l 20 instead of 30: 2.2e-10
Fermi velocity: 6.7349e+05 m/s
impurity scattering rate: 6.8041e+12 s^-1
relaxation time: 0.1470 ps; mean free path: 99.0 nm
mobility: 3858 cm^2/Vs
Born mobility: 4437 cm^2/Vs
repulsive-centre mobility: 5311 cm^2/Vs
d ln(k^2/sigma_tr)/d ln E at Fermi energy: 2.5989
thermopower, degenerate formula: -56.59 uV/K
thermopower, repulsive centres: -51.39 uV/K
chemical potential at temperature of use: 0.08597 eV
full Boltzmann mobility: 3968 cm^2/Vs
full Boltzmann thermopower: -55.43 uV/K
thermal factor on inverse square screening length: 0.9950
Friedel sum with Thomas-Fermi length: 1.0330
Friedel-adjusted screening length: 4.457 nm
  mobility: 3917 cm^2/Vs; thermopower: -56.48 uV/K
nonparabolicity: 0.580 eV^-1; mass factor: 1.0957
  mobility: 3317 cm^2/Vs; thermopower: -57.64 uV/K
optical phonon occupation: 0.00442
optical phonon rate / impurity rate: 0.0146
acoustic phonon rate / impurity rate: 0.0118
conductivity loss at diffuse surfaces: 3.71 %
Fermi wave number times mean free path: 38.6
donors per screening sphere: 0.779
field giving kT per mean free path: 670 V/cm
checks complete
```
